# Direct Deposition Flux at the Bottom Centre of an Infinite Trench: test program

```python
"""Direct deposition flux at the bottom centre of an infinite trench.

Result under test: F = w / sqrt(w^2 + 4 h^2)
w : trench width, h : trench depth (nm)
F : flux density arriving without wall contact, divided by that on an open
    flat surface, for a flux per solid angle proportional to cos(theta)
    through a horizontal area (theta measured from the vertical).
Also tested: off-centre flux, bottom mean, round hole, cos^2 flux,
re-emission from the walls, and the bottom film from direct flux at sticking 1
in a model where each lip grows at half the flat rate until the mouth closes.
"""
import numpy as np
from scipy.integrate import dblquad, quad, solve_ivp


def centre_formula(width, depth):
    return width / np.sqrt(width**2 + 4 * depth**2)


def offcentre_formula(x0, width, depth):
    left, right = width / 2 + x0, width / 2 - x0
    return 0.5 * (left / np.hypot(left, depth) + right / np.hypot(right, depth))


def visible_directions(width, depth, power=1):
    """Integrate the normalised cos^power flux over unblocked directions."""
    t = width / (2 * depth)
    value, _ = dblquad(
        lambda theta, phi: np.cos(theta)**power * np.sin(theta),
        0, np.pi / 2, 0, lambda phi: np.arctan2(t, np.cos(phi)))
    return 4 * value * (power + 1) / (2 * np.pi)


def mouth_plane_integral(x0, width, depth):
    """Sum the flux from all area elements of the mouth, lengths in depth."""
    value, _ = dblquad(
        lambda y, x: 1 / (np.pi * (1 + x * x + y * y)**2),
        (-width / 2 - x0) / depth, (width / 2 - x0) / depth,
        -np.inf, np.inf)
    return value


def reemission(width, depth, sticking, n_wall, n_bottom):
    """Arriving flux on wall and bottom strips with cosine re-emission."""
    down = np.linspace(depth, 0, n_wall + 1)
    across = np.linspace(-width / 2, width / 2, n_bottom + 1)
    px = np.concatenate([np.full(n_wall, -width / 2), across,
                         np.full(n_wall, width / 2), [-width / 2]])
    pz = np.concatenate([down[:-1], np.zeros(n_bottom + 1),
                         down[::-1][1:], [depth]])
    dist = np.hypot(px[:, None] - px[None, :], pz[:, None] - pz[None, :])
    length = np.hypot(np.diff(px), np.diff(pz))
    # crossed strings minus uncrossed strings for each pair of strips
    view = (dist[:-1, :-1] + dist[1:, 1:] - dist[:-1, 1:] - dist[1:, :-1])
    view = view / (2 * length[:, None])
    np.fill_diagonal(view, 0.0)
    direct = view[:-1, -1]          # the last strip is the open mouth
    exchange = view[:-1, :-1]
    flux = np.linalg.solve(
        np.eye(len(direct)) - (1 - sticking) * exchange, direct)
    absorbed = sticking * np.sum(length[:-1] * flux)
    escaped = (1 - sticking) * np.sum(length[:-1] * flux * direct)
    return flux, flux[n_wall + n_bottom // 2], absorbed / width, escaped / width


w, h = 40.0, 80.0
F = centre_formula(w, h)
alpha0 = np.arctan(w / (2 * h))

# Central result from the definition, for shallow to deep trenches
ratios = [0.5, 1.0, 2.0, 5.0, 10.0]
for ratio in ratios:
    assert abs(visible_directions(1.0, ratio) - centre_formula(1.0, ratio)) < 1e-6
F_quadrature = visible_directions(w, h)

# Off-centre flux from the mouth plane
for x0 in (0.0, 7.0, 15.0, 20.0):
    assert abs(mouth_plane_integral(x0, w, h) - offcentre_formula(x0, w, h)) < 1e-6
F_edge = offcentre_formula(w / 2, w, h)

# Forward tracing: particles enter uniformly over the mouth
rng = np.random.default_rng(12345)
n_particles = 4_000_000
u = rng.random(n_particles)
phi = 2 * np.pi * rng.random(n_particles)
landing = w * (rng.random(n_particles) - 0.5)
landing += h * np.sqrt(u / (1 - u)) * np.cos(phi)
strip = 0.1 * w
F_traced = np.mean(np.abs(landing) < strip / 2) * w / strip
mean_traced = np.mean(np.abs(landing) < w / 2)
F_mean = (np.hypot(w, h) - h) / w
# tolerances are at least four standard deviations of the counts
assert abs(F_traced / F - 1) < 0.015
assert abs(mean_traced - F_mean) < 0.0015

# Round hole of diameter w: integrate over the disc-shaped mouth
radius = w / (2 * h)
F_hole, _ = dblquad(
    lambda y, x: 1 / (np.pi * (1 + x * x + y * y)**2), -radius, radius,
    lambda x: -np.sqrt(max(radius**2 - x * x, 0.0)),
    lambda x: np.sqrt(max(radius**2 - x * x, 0.0)))
assert abs(F_hole - F**2) < 1e-6

# Flux per solid angle proportional to cos^2(theta)
F_cos2 = 2 / np.pi * (alpha0 + np.sin(alpha0) * np.cos(alpha0))
assert abs(visible_directions(w, h, power=2) - F_cos2) < 1e-6

# Re-emission: limits, particle balance and mesh refinement
stickings = [1.0, 0.5, 0.1, 0.01]
totals = []
for s in stickings:
    flux, centre, absorbed, escaped = reemission(w, h, s, 200, 101)
    coarse = reemission(w, h, s, 100, 51)[1]
    assert abs(absorbed + escaped - 1) < 1e-8
    assert abs(centre - coarse) < 1e-3
    assert F - 1e-4 < centre < 1
    totals.append((s, centre, absorbed))
assert abs(totals[0][1] - F) < 1e-4
assert all(a[1] < b[1] for a, b in zip(totals, totals[1:]))
assert np.max(np.abs(reemission(w, h, 0.0, 100, 51)[0] - 1)) < 1e-8

# Flux on a vertical face at the mouth, which sees a quarter sphere
face, _ = dblquad(lambda theta, p: np.sin(theta)**2 * np.cos(p) / np.pi,
                  -np.pi / 2, np.pi / 2, 0, np.pi / 2)
assert abs(face - 0.5) < 1e-8

# Narrowed mouth, and bottom film at closure in the half-rate lip model.
# The model imposes half the flat rate on each lip. At sticking 1 the growing
# films shade the lips, so a real mouth is still open at a flat film of w.
a_narrow = 10.0
F_narrow = centre_formula(a_narrow, h)
assert abs(visible_directions(a_narrow, h) - F_narrow) < 1e-6
b_fixed = np.sqrt(w**2 + 4 * h**2) - 2 * h
nodes, weights = np.polynomial.legendre.leggauss(16)
openings = w * (nodes + 1) / 2
b_integrated = w / 2 * sum(
    weight * visible_directions(a, h) for weight, a in zip(weights, openings))
assert abs(b_integrated / b_fixed - 1) < 1e-4
growth = solve_ivp(lambda T, b: centre_formula(w - T, h - b), (0, w), [0.0],
                   rtol=1e-9, atol=1e-11)
assert growth.success
b_rising = growth.y[0, -1]
assert b_fixed < b_rising < 1.1 * b_fixed

print(f"trench width w = {w:.0f} nm")
print(f"trench depth h = {h:.0f} nm")
print(f"aspect ratio h/w = {h / w:.1f}")
print(f"half acceptance angle alpha0 = {np.degrees(alpha0):.3f} deg")
print(f"sqrt(w^2 + 4 h^2) = {np.sqrt(w**2 + 4 * h**2):.3f} nm")
print(f"direct fraction at centre, formula = {F:.5f}")
print(f"direct fraction at centre, direction integral = {F_quadrature:.5f}")
print(f"direct fraction at centre, particle tracing = {F_traced:.4f}")
print(f"particles traced = {n_particles}")
print(f"deep-trench estimate w/(2h) = {w / (2 * h):.5f}")
print(f"deep-trench estimate, excess over formula = {100 * (w / (2 * h) / F - 1):.2f} %")
print(f"direct fraction at bottom edge = {F_edge:.5f}")
print(f"mean direct fraction on bottom, formula = {F_mean:.5f}")
print(f"mean direct fraction on bottom, tracing = {mean_traced:.4f}")
for ratio in ratios:
    print(f"h/w = {ratio:4.1f}: direct fraction at centre = "
          f"{centre_formula(1.0, ratio):.5f}")
print(f"round hole of diameter w, fraction at centre = {F_hole:.5f}")
print(f"cos^2 flux, fraction at centre = {F_cos2:.5f}")
for s, centre, absorbed in totals:
    print(f"sticking {s:.2f}: total flux at centre / flat flux = {centre:.4f}, "
          f"deposited share of entering particles = {absorbed:.4f}")
print(f"vertical face at mouth, flux / flat flux = {face:.4f}")
print(f"narrowed mouth a = {a_narrow:.0f} nm: fraction at centre = {F_narrow:.5f}")
print(f"narrowed / original centre flux = {F_narrow / F:.4f}")
print(f"half-rate lip model: flat film thickness at mouth closure = {w:.0f} nm")
print(f"half-rate lip model: bottom film at closure, fixed depth = {b_fixed:.3f} nm")
print(f"half-rate lip model: bottom film at closure, rising bottom = {b_rising:.3f} nm")
print(f"half-rate lip model: bottom film / flat film at closure, fixed depth = {b_fixed / w:.4f}")
print(f"half-rate lip model: unfilled height at centre at closure, rising bottom = {h - b_rising:.2f} nm")
print("tests ok")
```

Output:

```
trench width w = 40 nm
trench depth h = 80 nm
aspect ratio h/w = 2.0
half acceptance angle alpha0 = 14.036 deg
sqrt(w^2 + 4 h^2) = 164.924 nm
direct fraction at centre, formula = 0.24254
direct fraction at centre, direction integral = 0.24254
direct fraction at centre, particle tracing = 0.2428
particles traced = 4000000
deep-trench estimate w/(2h) = 0.25000
deep-trench estimate, excess over formula = 3.08 %
direct fraction at bottom edge = 0.22361
mean direct fraction on bottom, formula = 0.23607
mean direct fraction on bottom, tracing = 0.2361
h/w =  0.5: direct fraction at centre = 0.70711
h/w =  1.0: direct fraction at centre = 0.44721
h/w =  2.0: direct fraction at centre = 0.24254
h/w =  5.0: direct fraction at centre = 0.09950
h/w = 10.0: direct fraction at centre = 0.04994
round hole of diameter w, fraction at centre = 0.05882
cos^2 flux, fraction at centre = 0.30575
sticking 1.00: total flux at centre / flat flux = 0.2425, deposited share of entering particles = 1.0000
sticking 0.50: total flux at centre / flat flux = 0.3435, deposited share of entering particles = 0.8079
sticking 0.10: total flux at centre / flat flux = 0.6980, deposited share of entering particles = 0.3474
sticking 0.01: total flux at centre / flat flux = 0.9577, deposited share of entering particles = 0.0479
vertical face at mouth, flux / flat flux = 0.5000
narrowed mouth a = 10 nm: fraction at centre = 0.06238
narrowed / original centre flux = 0.2572
half-rate lip model: flat film thickness at mouth closure = 40 nm
half-rate lip model: bottom film at closure, fixed depth = 4.924 nm
half-rate lip model: bottom film at closure, rising bottom = 5.082 nm
half-rate lip model: bottom film / flat film at closure, fixed depth = 0.1231
half-rate lip model: unfilled height at centre at closure, rising bottom = 74.92 nm
tests ok
```
